# Why a light-hole subband in a GaAs well can curve upward: a numerical check

```python
"""
Result under test: in-plane inverse mass of the first light-hole subband (LH1)
of a symmetric [001] quantum well in the four-band Luttinger model,
  m0/m = g1 - g2 - 12 g3^2 c sum_n |<Hn|kz|L1>|^2 / (E_Hn - E_L1),
with hole energies positive and c = hbar^2/(2 m0). A negative value means that
LH1 curves upward in electron energy. The second heavy-hole subband (HH2)
supplies the decisive term.
g1, g2, g3: Luttinger parameters; Hn, L1: subband states at zero in-plane k;
kz = -i d/dz. Lengths in nm, energies in eV unless a label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

c = const.hbar**2 / (2 * const.m_e) / const.e * 1e18      # eV nm^2
GAMMA = (6.98, 2.06, 2.93)           # GaAs, rough typical values
GAMMA_BARRIER = (6.0, 1.7, 2.5)      # Al0.3Ga0.7As, rough values
WIDTH, OFFSET, SPLIT_OFF = 10.0, 0.15, 0.34
K_SMALL = 0.001                      # 1/nm, for curvatures

# spin-3/2 matrices, order 3/2, 1/2, -1/2, -3/2
Jz = np.diag([1.5, 0.5, -0.5, -1.5]).astype(complex)
Jplus = np.diag([np.sqrt(3), 2, np.sqrt(3)], 1).astype(complex)
Jx = (Jplus + Jplus.conj().T) / 2
Jy = (Jplus - Jplus.conj().T) / 2j


def anti(a, b):
    return a @ b + b @ a


def luttinger(g, kx, ky, Kz, Kz2, V, unit=c):
    """Four-band hole Hamiltonian; Kz, Kz2, V are matrices in the z basis."""
    g1, g2, g3 = g
    one = np.eye(4)
    m_zz = (g1 + 2.5 * g2) * one - 2 * g2 * Jz @ Jz
    m_z = -2 * g3 * (kx * anti(Jx, Jz) + ky * anti(Jy, Jz))
    m_0 = ((g1 + 2.5 * g2) * (kx**2 + ky**2) * one
           - 2 * g2 * (kx**2 * Jx @ Jx + ky**2 * Jy @ Jy)
           - 2 * g3 * kx * ky * anti(Jx, Jy))
    return (unit * (np.kron(m_zz, Kz2) + np.kron(m_z, Kz)
                    + np.kron(m_0, np.eye(len(Kz)))) + np.kron(one, V))


def plane_waves(width, offset=OFFSET, period=None, cutoff=None):
    """Periodic cell with one well: wavevectors, well indicator, potential."""
    period = period or width + 20.0
    cutoff = cutoff or int(round(40 * period / 30))
    G = 2 * np.pi * np.arange(-cutoff, cutoff + 1) / period
    inside = width / period * np.sinc((G[:, None] - G) * width / (2 * np.pi))
    return G, inside, offset * (np.eye(len(G)) - inside)


def subbands(g, Kz2, V, unit=c, lh_shift=0.0):
    """Heavy- and light-hole levels and states at k = 0."""
    eh, vh = np.linalg.eigh(unit * (g[0] - 2 * g[1]) * Kz2 + V)
    el, vl = np.linalg.eigh(unit * (g[0] + 2 * g[1]) * Kz2 + V)
    return eh, vh, el + lh_shift, vl


def mass_terms(g, Kz, Kz2, V, unit=c, lh_shift=0.0):
    """Second-order contribution of each heavy-hole state to m0/m of LH1."""
    eh, vh, el, vl = subbands(g, Kz2, V, unit, lh_shift)
    p2 = np.abs(vh.conj().T @ Kz @ vl[:, 0])**2
    return -12 * g[2]**2 * unit * p2 / (eh - el[0])


def full_mass(g, kx, ky, Kz, Kz2, V, unit=c, lh_shift=0.0, remove_hh2=False):
    """m0/m of LH1 from diagonalization of the whole Hamiltonian."""
    eh, vh, el, vl = subbands(g, Kz2, V, unit, lh_shift)
    H = luttinger(g, kx, ky, Kz, Kz2, V, unit)
    H = H + np.kron(np.diag([0, lh_shift, lh_shift, 0]), np.eye(len(Kz)))
    if remove_hh2:
        H = H + 1e3 * np.kron(np.diag([1, 0, 0, 1]),
                              np.outer(vh[:, 1], vh[:, 1].conj()))
    energy, vec = np.linalg.eigh(H)
    blocks = vec.reshape(4, len(Kz), -1)
    weight = sum(np.abs(vl[:, 0].conj() @ blocks[s])**2 for s in (1, 2))
    return (energy[np.argmax(weight)] - el[0]) / (unit * (kx**2 + ky**2))


# ---- p orbitals with spin: a separate construction of the valence bands
eps = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps[i, j, k], eps[i, k, j] = 1, -1
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.diag([1, -1])]
LS = sum(np.kron(-1j * eps[i], pauli[i]) for i in range(3))
ls_val, ls_vec = np.linalg.eigh(LS)
J32 = ls_vec[:, ls_val > 0]
g1, g2, g3 = GAMMA
for kvec in np.random.default_rng(1).normal(size=(5, 3)):
    Hp = 6 * g3 * np.outer(kvec, kvec)
    np.fill_diagonal(Hp, (g1 - 2 * g2) * kvec @ kvec + 6 * g2 * kvec**2)
    from_p = np.linalg.eigvalsh(J32.conj().T @ np.kron(Hp, np.eye(2)) @ J32)
    kz = np.array([[kvec[2]]])
    from_J = np.linalg.eigvalsh(
        luttinger(GAMMA, kvec[0], kvec[1], kz, kz**2, 0 * kz, 1.0))
    assert np.allclose(from_p, from_J, atol=1e-10)


def six_band(k, G, inside, V, g_well, g_bar, delta):
    """Six-band levels, k along [100], operator order from the p orbitals."""
    def profile(f):
        return f(*g_bar) * np.eye(len(G)) + (f(*g_well) - f(*g_bar)) * inside
    A = profile(lambda a, b, d: a + 4 * b)
    B = profile(lambda a, b, d: a - 2 * b)
    Cm = profile(lambda a, b, d: a - 2 * b + 1)
    Cp = profile(lambda a, b, d: 6 * d - (a - 2 * b + 1))
    Kz = np.diag(G)
    XZ = k * (Cp @ Kz + Kz @ Cm)
    block = {(0, 0): A * k**2 + Kz @ B @ Kz, (1, 1): B * k**2 + Kz @ B @ Kz,
             (2, 2): B * k**2 + Kz @ A @ Kz, (0, 2): XZ, (2, 0): XZ.conj().T}
    H = np.kron(np.eye(6), V) + np.kron(delta / 3 * (np.eye(6) - LS),
                                        np.eye(len(G)))
    for (i, j), mat in block.items():
        unit_ij = np.zeros((3, 3))
        unit_ij[i, j] = 1
        H = H + c * np.kron(np.kron(unit_ij, np.eye(2)), mat)
    return np.linalg.eigvalsh(H)


def six_band_mass(*args):
    k = 0.002
    e0, ek = six_band(0.0, *args), six_band(k, *args)
    return (ek[2] - e0[2]) / (c * k**2), e0[4] - e0[2]


# ---- infinite well of unit width, energies in hbar^2/(2 m0 L^2)
x, w = np.polynomial.legendre.leggauss(160)
x, w = (x + 1) / 2, w / 2
n = np.arange(1, 25)
sines = np.sqrt(2) * np.sin(np.pi * np.outer(x, n))
slopes = np.sqrt(2) * np.pi * n * np.cos(np.pi * np.outer(x, n))
Kz_hard = -1j * sines.T @ (w[:, None] * slopes)
Kz2_hard = np.diag((np.pi * n)**2).astype(float)
zero = np.zeros_like(Kz2_hard)
assert abs(abs(Kz_hard[1, 0]) - 8 / 3) < 1e-10


def hard_wall(g):
    """Closed elements: HH2 term, total m0/m, criterion value and its bound."""
    a, b = g[0] - 2 * g[1], g[0] + 2 * g[1]
    m = np.arange(2, 4001, 2.0)
    t = -12 * g[2]**2 / np.pi**2 * 16 * m**2 / ((m**2 - 1)**2 * (a * m**2 - b))
    bound = 256 * g[2]**2 / (3 * np.pi**2 * (g[0] - g[1]))
    return t[0], g[0] - g[1] + t.sum(), 3 * g[0] - 10 * g[1], bound


for g in (GAMMA, (10.0, 1.0, 1.0)):
    hh2_term, total, gap_number, bound = hard_wall(g)
    direct = full_mass(g, 1e-3, 0.0, Kz_hard, Kz2_hard, zero, 1.0)
    assert abs(direct - total) < 2e-3 * abs(total)
    assert (direct < 0) == (0 < gap_number < bound)
hard = hard_wall(GAMMA)

# ---- finite well
G, inside, V = plane_waves(WIDTH)
Kz, Kz2 = np.diag(G), np.diag(G**2)
eh, vh, el, vl = subbands(GAMMA, Kz2, V)
gap = eh[1] - el[0]
p21 = abs(vh[:, 1].conj() @ Kz @ vl[:, 0])
a, b = g1 - 2 * g2, g1 + 2 * g2


def wavenumbers(E, f):
    return np.sqrt(E / (c * f)), np.sqrt((OFFSET - E) / (c * f))


def even_match(E):
    q, kap = wavenumbers(E, b)
    return q * np.sin(q * WIDTH / 2) - kap * np.cos(q * WIDTH / 2)


def odd_match(E):
    q, kap = wavenumbers(E, a)
    return q * np.cos(q * WIDTH / 2) + kap * np.sin(q * WIDTH / 2)


box = c * (np.pi / WIDTH)**2
E_L = brentq(even_match, 1e-9, min(OFFSET, b * box), xtol=1e-14)
E_H = brentq(odd_match, a * box, min(OFFSET, 4 * a * box), xtol=1e-14)
assert abs(E_L - el[0]) < 1e-5 and abs(E_H - eh[1]) < 1e-5
qL, kL = wavenumbers(E_L, b)
qH, kH = wavenumbers(E_H, a)
half = WIDTH / 2


def psi_L(z):
    return np.cos(qL * z) if z < half else (
        np.cos(qL * half) * np.exp(-kL * (z - half)))


def dpsi_L(z):
    return -qL * np.sin(qL * z) if z < half else -kL * psi_L(z)


def psi_H(z):
    return np.sin(qH * z) if z < half else (
        np.sin(qH * half) * np.exp(-kH * (z - half)))


def half_line(f):
    return quad(f, 0, half)[0] + quad(f, half, half + 40, limit=200)[0]


norm_L = half_line(lambda z: psi_L(z)**2)
norm_H = half_line(lambda z: psi_H(z)**2)
p_quad = abs(half_line(lambda z: psi_H(z) * dpsi_L(z))) / np.sqrt(norm_L * norm_H)
assert abs(p_quad - p21) < 1e-3 * p21
outside_L = 1 - quad(lambda z: psi_L(z)**2, 0, half)[0] / norm_L
outside_H = 1 - quad(lambda z: psi_H(z)**2, 0, half)[0] / norm_H
assert outside_L > outside_H

terms = mass_terms(GAMMA, Kz, Kz2, V)
diagonal = g1 - g2
inv_mass = diagonal + terms.sum()
direct = full_mass(GAMMA, K_SMALL, 0.0, Kz, Kz2, V)
direct_110 = full_mass(GAMMA, K_SMALL / np.sqrt(2), K_SMALL / np.sqrt(2),
                       Kz, Kz2, V)
assert abs(direct - inv_mass) < 3e-3 * abs(inv_mass)
assert abs(direct_110 - direct) < 3e-3 * abs(direct)
assert gap > 0 and -terms[1] > diagonal and direct < 0

# without HH2 the ordinary curvature must return
no_hh2 = full_mass(GAMMA, K_SMALL, 0.0, Kz, Kz2, V, remove_hh2=True)
assert no_hh2 > 0 and abs(no_hh2 - (inv_mass - terms[1])) < 0.02
# light holes moved past HH2: its contribution must change sign
SHIFT = 0.020
reversed_gap = gap - SHIFT
reversed_mass = full_mass(GAMMA, K_SMALL, 0.0, Kz, Kz2, V, lh_shift=SHIFT)
reversed_sum = diagonal + mass_terms(GAMMA, Kz, Kz2, V, lh_shift=SHIFT).sum()
assert reversed_gap < 0 and reversed_mass > diagonal
assert abs(reversed_mass - reversed_sum) < 5e-3 * reversed_mass

# convergence in cell and basis
Gc, _, Vc = plane_waves(WIDTH, period=40.0, cutoff=80)
conv = diagonal + mass_terms(GAMMA, np.diag(Gc), np.diag(Gc**2), Vc).sum()
assert abs(conv - inv_mass) < 0.01 * abs(inv_mass)


# ---- dispersion at finite k
def level(k, angle=0.0):
    H = luttinger(GAMMA, k * np.cos(angle), k * np.sin(angle), Kz, Kz2, V)
    return np.linalg.eigvalsh(H)[2]


def two_level(k):
    d1 = el[0] + c * (g1 - g2) * k**2
    d2 = eh[1] + c * (g1 + g2) * k**2
    s = 2 * np.sqrt(3) * g3 * c * p21 * k
    return (d1 + d2) / 2 - np.sqrt((d2 - d1)**2 / 4 + s**2)


def turnover(angle):
    grid = np.arange(0.0, 0.501, 0.02)
    i = int(np.argmin([level(k, angle) for k in grid]))
    assert 0 < i < len(grid) - 1
    best = minimize_scalar(level, bounds=(grid[i - 1], grid[i + 1]),
                           args=(angle,), method="bounded",
                           options={"xatol": 1e-4})
    return best.x, el[0] - best.fun


k_half = gap / (4 * np.sqrt(3) * g3 * c * p21)
rise = {k: (el[0] - level(k), el[0] - two_level(k))
        for k in (0.02, 0.05, 0.10, 0.20, 0.30)}
assert abs(rise[0.02][0] - rise[0.02][1]) < 0.06 * abs(rise[0.02][0])
turn_100, turn_110 = turnover(0.0), turnover(np.pi / 4)

# ---- effects that the model neglects
limit_mass, _ = six_band_mass(G, inside, V, GAMMA, GAMMA, 1e4)
assert abs(limit_mass - inv_mass) < 0.01 * abs(inv_mass)
so_mass, so_gap = six_band_mass(G, inside, V, GAMMA, GAMMA, SPLIT_OFF)
bar_mass, bar_gap = six_band_mass(G, inside, V, GAMMA, GAMMA_BARRIER, SPLIT_OFF)
Gf, inf_, Vf = plane_waves(WIDTH, cutoff=60)
bar_fine, _ = six_band_mass(Gf, inf_, Vf, GAMMA, GAMMA_BARRIER, SPLIT_OFF)
assert so_mass < 0 and bar_mass < 0 and bar_fine < 0

FIELD = 1e-3                                   # V/nm, equal to 10 kV/cm
order = np.subtract.outer(np.arange(len(G)), np.arange(len(G)))
q = G[:, None] - G + np.eye(len(G))
Z = np.where(order == 0, 0, 1j * (-1.0)**np.abs(order) / q)
VF = V + FIELD * Z
f0 = np.linalg.eigvalsh(luttinger(GAMMA, 0.0, 0.0, Kz, Kz2, VF))
fk = np.linalg.eigvalsh(luttinger(GAMMA, K_SMALL, 0.0, Kz, Kz2, VF))
field_mass = (fk[2:4].mean() - f0[2:4].mean()) / (c * K_SMALL**2)
field_split = (fk[3] - fk[2]) / K_SMALL

Gw, _, Vw = plane_waves(WIDTH + 0.28)
width_shift = el[0] - subbands(GAMMA, np.diag(Gw**2), Vw)[2][0]


def well_mass(width, offset=OFFSET):
    Gs, _, Vs = plane_waves(width, offset)
    K, K2 = np.diag(Gs), np.diag(Gs**2)
    e_h, _, e_l, _ = subbands(GAMMA, K2, Vs)
    return diagonal + mass_terms(GAMMA, K, K2, Vs).sum(), e_h[1] - e_l[0]


kT = const.k / const.e * 1e3                   # meV per K

print("Luttinger parameters, well (rough):", *GAMMA)
print("Luttinger parameters, barrier (rough):", *GAMMA_BARRIER)
print(f"well width {WIDTH:.1f} nm, valence offset {OFFSET:.3f} eV")
print(f"hbar^2/(2 m0) = {c:.5f} eV nm^2")
print(f"hard walls: 3g1-10g2 = {hard[2]:.3f}, upper bound = {hard[3]:.2f}")
print(f"hard walls: HH2 term {hard[0]:.1f}, total m0/m {hard[1]:.1f}")
print(f"hard walls, {WIDTH:.0f} nm: HH2-LH1 gap {hard[2]*box*1e3:.3f} meV")
print(f"HH1 level {eh[0]*1e3:.2f} meV (hole energy)")
print(f"LH1 level {el[0]*1e3:.2f} meV (hole energy)")
print(f"HH2 level {eh[1]*1e3:.2f} meV (hole energy)")
print(f"HH2-LH1 gap {gap*1e3:.2f} meV")
print(f"probability in barriers: LH1 {outside_L:.3f}, HH2 {outside_H:.3f}")
print(f"|<HH2|kz|LH1>| = {p21:.4f} 1/nm; hard walls {8/(3*WIDTH):.4f} 1/nm")
print(f"diagonal term g1-g2 = {diagonal:.2f}")
print(f"HH2 term in m0/m = {terms[1]:.2f}")
print(f"all other heavy-hole terms = {terms.sum()-terms[1]:.3f}")
print(f"m0/m of LH1, perturbation sum = {inv_mass:.2f}")
print(f"m0/m of LH1, full diagonalization [100] = {direct:.2f}")
print(f"m0/m of LH1, full diagonalization [110] = {direct_110:.2f}")
print(f"electron-like mass of LH1 = {-1/inv_mass:.4f} m0")
print(f"m0/m with HH2 removed = {no_hh2:.2f}")
print(f"light holes shifted by {SHIFT*1e3:.0f} meV: gap {reversed_gap*1e3:.2f} meV,"
      f" m0/m = {reversed_mass:.2f}")
print(f"convergence: shift of m0/m, larger cell and basis = {conv-inv_mass:.1e}")
print(f"k where coupling equals half the gap = {k_half:.4f} 1/nm")
for k, (full, pair) in rise.items():
    print(f"k = {k:.2f} 1/nm: electron-energy rise {full*1e3:.3f} meV,"
          f" two-level {pair*1e3:.3f} meV")
print(f"turnover [100]: k = {turn_100[0]:.3f} 1/nm, rise {turn_100[1]*1e3:.2f} meV")
print(f"turnover [110]: k = {turn_110[0]:.3f} 1/nm, rise {turn_110[1]*1e3:.2f} meV")
for width in (5.0, 7.5, 15.0, 20.0):
    m, d = well_mass(width)
    print(f"width {width:.1f} nm: gap {d*1e3:.2f} meV, m0/m = {m:.2f}")
for offset in (0.13, 0.17):
    m, d = well_mass(WIDTH, offset)
    print(f"offset {offset:.2f} eV: gap {d*1e3:.2f} meV, m0/m = {m:.2f}")
print(f"with split-off band at {SPLIT_OFF:.2f} eV: gap {so_gap*1e3:.2f} meV,"
      f" m0/m = {so_mass:.2f}")
print(f"and barrier parameters: gap {bar_gap*1e3:.2f} meV, m0/m = {bar_mass:.2f}")
print(f"shift of that m0/m with a finer basis = {bar_fine-bar_mass:.2f}")
print(f"field {FIELD*1e4:.0f} kV/cm, four-band model: mean m0/m = {field_mass:.2f},"
      f" spin splitting/k = {field_split*1e3:.2f} meV nm")
print(f"LH1 shift for 0.28 nm wider well = {width_shift*1e3:.2f} meV")
print(f"thermal energy: {10*kT:.2f} meV at 10 K, {300*kT:.1f} meV at 300 K")
print("success")
```

Running it gives:

```
Luttinger parameters, well (rough): 6.98 2.06 2.93
Luttinger parameters, barrier (rough): 6.0 1.7 2.5
well width 10.0 nm, valence offset 0.150 eV
hbar^2/(2 m0) = 0.03810 eV nm^2
hard walls: 3g1-10g2 = 0.340, upper bound = 15.09
hard walls: HH2 term -218.3, total m0/m -213.8
hard walls, 10 nm: HH2-LH1 gap 1.279 meV
HH1 level 7.83 meV (hole energy)
LH1 level 23.07 meV (hole energy)
HH2 level 31.06 meV (hole energy)
HH2-LH1 gap 7.99 meV
probability in barriers: LH1 0.041, HH2 0.033
|<HH2|kz|LH1>| = 0.1715 1/nm; hard walls 0.2667 1/nm
diagonal term g1-g2 = 4.92
HH2 term in m0/m = -14.46
all other heavy-hole terms = -0.374
m0/m of LH1, perturbation sum = -9.91
m0/m of LH1, full diagonalization [100] = -9.91
m0/m of LH1, full diagonalization [110] = -9.91
electron-like mass of LH1 = 0.1009 m0
m0/m with HH2 removed = 4.55
light holes shifted by 20 meV: gap -12.01 meV, m0/m = 14.07
convergence: shift of m0/m, larger cell and basis = -4.6e-03
k where coupling equals half the gap = 0.0602 1/nm
k = 0.02 1/nm: electron-energy rise 0.145 meV, two-level 0.138 meV
k = 0.05 1/nm: electron-energy rise 0.757 meV, two-level 0.685 meV
k = 0.10 1/nm: electron-energy rise 1.902 meV, two-level 1.522 meV
k = 0.20 1/nm: electron-energy rise 0.982 meV, two-level 0.430 meV
k = 0.30 1/nm: electron-energy rise -5.177 meV, two-level -5.164 meV
turnover [100]: k = 0.138 1/nm, rise 2.27 meV
turnover [110]: k = 0.125 1/nm, rise 1.99 meV
width 5.0 nm: gap 32.92 meV, m0/m = -2.56
width 7.5 nm: gap 15.09 meV, m0/m = -6.13
width 15.0 nm: gap 3.04 meV, m0/m = -17.42
width 20.0 nm: gap 1.49 meV, m0/m = -24.59
offset 0.13 eV: gap 8.15 meV, m0/m = -8.86
offset 0.17 eV: gap 7.83 meV, m0/m = -10.89
with split-off band at 0.34 eV: gap 8.64 meV, m0/m = -8.19
and barrier parameters: gap 9.09 meV, m0/m = -6.74
shift of that m0/m with a finer basis = 0.00
field 10 kV/cm, four-band model: mean m0/m = -9.64, spin splitting/k = 0.00 meV nm
LH1 shift for 0.28 nm wider well = 0.92 meV
thermal energy: 0.86 meV at 10 K, 25.9 meV at 300 K
success
```
